\section*{Quasi-bound levels of a double barrier by complex Newton iteration}

\section{Result}

An electron escaping from a layered double barrier has a complex energy $E_p=E_r-i\Gamma/2$. This energy is a zero of a scalar function $F(E)$, which is built from one $2\times2$ matrix per layer and outgoing waves in the leads, and Newton iteration finds it. For an isolated level well above the lead band edges, the full width at half maximum of the transmission $T(E)$ is
\begin{equation}
\mathrm{FWHM}=\Gamma\left[1+\left(b+\frac{a^2}{4}\right)\frac{\Gamma^2}{4}+\dots\right],
\qquad \Gamma=-2\,\mathrm{Im}\,E_p ,
\label{main}
\end{equation}
where $a$ and $b$ describe the smooth factor $T(E)|E-E_p|^2\propto 1+ax+bx^2+\dots$ with $x=E-E_r$. The two widths therefore agree in the narrow limit. At fixed $a$ and $b$ their relative difference is of order $\Gamma^2$; when thicker barriers narrow the level, $b+a^2/4$ changes too; in the example below it grows, and the difference falls somewhat more slowly. Square-root branches have to be chosen in the two leads but not in the layers.

\section{The outgoing-wave function}

The model is one-dimensional, coherent and one-band. Layer $j$ has thickness $d$, potential $V$ and mass $m$ in units of $m_e$. With $C=\hbar^2/2m_e=0.0381\ \mathrm{eV\,nm^2}$ and $\phi=\psi'/m$,
\begin{equation}
-C\phi'+V\psi=E\psi ,
\label{schr}
\end{equation}
and $\psi$ and $\phi$ are continuous at interfaces. Inside a layer $\psi''=-k^2\psi$ with $k^2=m(E-V)/C$. The solution with entry values $(\psi_0,\phi_0)$ is $\psi=\psi_0\cos kx+m\phi_0\sin(kx)/k$, so that
\begin{equation}
\begin{pmatrix}\psi\\ \phi\end{pmatrix}_{d}
=\begin{pmatrix}\cos kd & m\sin(kd)/k\\ -k\sin(kd)/m&\cos kd\end{pmatrix}
\begin{pmatrix}\psi_0\\ \phi_0\end{pmatrix}.
\label{layer}
\end{equation}
The determinant is $\cos^2kd+\sin^2kd=1$. Every entry is even in $k$, so either root serves inside a layer.

Write $q=k/m$ in the leads. With time factor $e^{-iEt/\hbar}$, the outgoing wave is $e^{-ik_Lx}$ on the left and $e^{ik_Rx}$ on the right. Start from $(1,-iq_L)$ at the left edge and apply the layer matrices to reach $(\psi_R,\phi_R)$. The wave is outgoing on the right if $\phi_R=iq_R\psi_R$, hence
\begin{equation}
F(E)=\phi_R-iq_R\psi_R=0 .
\label{F}
\end{equation}

\section{Branches in the leads}

Let $V$ now be a lead band edge, and continue from real $E$ to $\mathrm{Im}\,E<0$.

If $\mathrm{Re}\,E>V$ the lead is open. The principal root $k=\sqrt{m(E-V)/C}$ has argument between $-\pi/4$ and $0$. It moves outward, $\mathrm{Re}\,k>0$, and grows outward in space, $\mathrm{Im}\,k<0$. The growth is physical: the amplitude far away left the well earlier, when more was inside.

If $\mathrm{Re}\,E<V$ the lead is closed and the wave must decay. Then $k=i\sqrt{m(V-E)/C}$ has argument between $\pi/2$ and $3\pi/4$, so $\mathrm{Im}\,k>0$. The principal root of $E-V$ would have $\mathrm{Im}\,k<0$ here and select a growing wave. The rule amounts to a branch cut running vertically down from each band edge.

\section{Newton iteration}

Put $s=k^2$, $c=\cos kd$ and $S=\sin(kd)/k$. Since $dk/ds=1/(2k)$,
\begin{align}
\frac{dc}{ds}&=-\frac{d\,S}{2},\qquad
\frac{dS}{ds}=\frac{1}{2k}\left(\frac{d\,c}{k}-\frac{\sin kd}{k^2}\right)=\frac{d\,c-S}{2s},\\
\frac{d}{ds}\left(-\frac{sS}{m}\right)&=-\frac1m\left(S+\frac{d\,c-S}{2}\right)=-\frac{S+d\,c}{2m}.
\end{align}
Multiply by $ds/dE=m/C$. In a lead, $dq/dE=1/(2Ck)$ on either branch. The product rule carries the derivative along with the vector:
\begin{verbatim}
lead(E,m,V):
  if Re E > V: k = sqrt(m(E-V)/C)
  else:        k = i sqrt(m(V-E)/C)
  return k/m, 1/(2Ck)              # q, dq/dE
repeat
  qL,dqL = lead(left); qR,dqR = lead(right)
  v = (1,-i qL);  dv = (0,-i dqL)
  for each layer, left to right:
    build M and dM = dM/dE
    dv = dM v + M dv;  v = M v
  F  = v2 - i qR v1
  dF = dv2 - i (dqR v1 + qR dv1)
  E  = E - F/dF
until |F/dF| < tolerance
\end{verbatim}
One iteration costs a time proportional to the number of layers, and the storage beyond the layer list is constant. If $e=E-E_p$, expansion about the zero gives
\begin{equation}
e-\frac{F'e+F''e^2/2}{F'+F''e}
=e-\left(e+\frac{F''e^2}{2F'}\right)\left(1-\frac{F''e}{F'}\right)+\dots
=\frac{F''}{2F'}\,e^2+\dots
\label{quad}
\end{equation}

Seeds come from the well, of width $w$ and mass $m_w$, between infinitely thick barriers of mass $m_b$ and decay constant $\kappa$. Put $\psi=\cos(kx-\theta)$ in the well. Matching at the left wall gives $(k/m_w)\tan\theta=\kappa/m_b$, and at the right wall $kw-\theta=\theta+(n-1)\pi$. Since $\theta=\pi/2-\arctan[km_b/(\kappa m_w)]$,
\begin{equation}
kw+2\arctan\frac{k m_b}{\kappa m_w}=n\pi ,\qquad n=1,2,\dots
\end{equation}
The left side rises with energy up to the barrier top, so each allowed $n$ has one root, which bisection finds.

\section{The imaginary part is an escape rate}

Multiply (\ref{schr}) by $\psi^*$ and integrate over the layers. By parts, with $\psi'^*=m\phi^*$,
\begin{equation}
-C\left[\psi^*\phi\right]_L^R+C\int m|\phi|^2dx+\int V|\psi|^2dx=E N,\qquad N=\int|\psi|^2dx .
\end{equation}
The integrals are real. At the edges $\phi_R=iq_R\psi_R$ and $\phi_L=-iq_L\psi_L$, so the imaginary part gives
\begin{equation}
\Gamma=\Gamma_L+\Gamma_R,\qquad
\Gamma_\alpha=\frac{2C\,\mathrm{Re}(q_\alpha)|\psi_\alpha|^2}{N}.
\label{partial}
\end{equation}
This identity holds within the model for any width. Each term, divided by $\hbar$, is an escape rate when its lead is open. In a closed lead $\mathrm{Re}\,q_\alpha$ is slightly negative, because the evanescent tail outside the layers decays too and returns probability to them. The probability in the layers decays as $e^{-\Gamma t/\hbar}$, with lifetime $\hbar/\Gamma$.

It also diagnoses wrong signs. Complex conjugation of (\ref{schr}) turns outgoing waves at $E_p$ into incoming waves at $E_p^*$, so with both leads open, reversing both wavenumbers yields $-2\,\mathrm{Im}\,E=-\Gamma$. Reversing the left one alone changes the sign of its current. At real energy the starting vectors $(1,\pm iq_L)$ are conjugate and produce equal moduli throughout the layers, so to leading order in the widths $-2\,\mathrm{Im}\,E\simeq\Gamma_R-\Gamma_L$. In a symmetric structure whose transmission peak reaches one, this root is the real energy at which nothing is reflected, and it could pass for an infinitely long-lived level.

\section{From the zero to the transmission line}

For vectors $u,v$ define $\omega(u,v)=u_1v_2-u_2v_1$, which matrices of determinant one conserve. Let $u=(1,-iq_L)$, and let $v=(1+r,\,iq_L(1-r))$ describe a unit wave incident from the left with reflected amplitude $r$. At the left edge $\omega=iq_L(1-r)+iq_L(1+r)=2iq_L$. At the right edge $v$ has become $t(1,iq_R)$, so $\omega=t(iq_R\psi_R-\phi_R)=-tF$. Therefore $t=-2iq_L/F$, and for real $E$ above both band edges
\begin{equation}
T=\frac{q_R}{q_L}|t|^2=\frac{4q_Lq_R}{|F|^2}.
\label{T}
\end{equation}

Near a simple zero $F=(E-E_p)G(E)$ with $G\neq0$. With $\gamma=\Gamma/2$,
\begin{equation}
T\propto\frac{1+ax+bx^2+\dots}{x^2+\gamma^2}.
\end{equation}
Setting the derivative to zero gives, at leading order, $a\gamma^2=2x_0$. The peak lies at $x_0=a\Gamma^2/8$, and its height relative to $1/\gamma^2$ is $(1+a^2\gamma^2/2)/(1+a^2\gamma^2/4)\simeq1+a^2\gamma^2/4$. At half this height
\begin{equation}
(x^2+\gamma^2)\left(1+\frac{a^2\gamma^2}{4}\right)=2\gamma^2(1+ax+bx^2).
\end{equation}
In the small terms $x^2$ may be replaced by $\gamma^2$. This gives $x^2-2a\gamma^2x=\gamma^2+2b\gamma^4-a^2\gamma^4/2$, and completing the square,
\begin{equation}
(x-a\gamma^2)^2=\gamma^2+2b\gamma^4+\frac{a^2\gamma^4}{2},\qquad
x_\pm\simeq a\gamma^2\pm\gamma\left[1+\left(b+\frac{a^2}{4}\right)\gamma^2\right].
\end{equation}
The neglected odd terms shift both roots equally at the next order. The difference $x_+-x_-$ is (\ref{main}). The expansion needs $|a|\Gamma\ll1$ and $|b|\Gamma^2\ll1$. Because $q\propto\sqrt{E-V}$ contributes $1/[2(E_r-V)]$ to $a$, it fails for a level within about $\Gamma$ of a lead band edge.

The peak height follows from $F'(E_p)$. Let a subscript $E$ denote an energy derivative. Differentiating (\ref{schr}) gives $C\phi_E'=(V-E)\psi_E-\psi$, and hence $(\psi\phi_E-\phi\psi_E)'=-\psi^2/C$. Integration between the edges yields
\begin{equation}
\psi_RF'=-\frac1C\int\psi^2dx-i\frac{dq_L}{dE}-i\frac{dq_R}{dE}\psi_R^2 .
\label{dF}
\end{equation}
For a narrow level the integral dominates and $\psi$ has nearly constant phase in the well, so $|F'|\simeq N/(C|\psi_R|)$. Inserting $|F|\simeq|F'|\Gamma/2$ in (\ref{T}),
\begin{equation}
T_{\rm peak}\simeq\frac{16C^2q_Lq_R|\psi_R|^2}{N^2\Gamma^2}=\frac{4\Gamma_L\Gamma_R}{\Gamma^2}.
\end{equation}

If the right lead is closed, $T$ vanishes and the line appears in the reflection phase. Conservation of $\omega$ gives $r=-\tilde F/F$, where $\tilde F$ has $q_L$ reversed. At real energy $iq_R$ is real, so $\tilde F=F^*$ and $\arg r=\pi-2\arg F$. Near the zero
\begin{equation}
\frac{d\arg r}{dE}=-2\,\mathrm{Im}\frac{F'}{F}\simeq\frac{\Gamma}{x^2+\Gamma^2/4},
\end{equation}
with peak value $4/\Gamma$.

\section{Worked example}

Take leads and a 2.0 nm well of the cubic polytype 3C-SiC, with 1.0 nm barriers of hexagonal 4H-SiC. The parameters are rough: barrier height 0.90 eV, 4H mass 0.33, and 3C valley masses 0.68 (longitudinal) and 0.25 (transverse). Growth along the cube diagonal makes equal angles with the cube axes, so the inverse mass is $(1/0.68+2/0.25)/3=3.157$ and $m_w=0.317$. Extra digits below compare formulas within the model; they are not material accuracy.

For level 1 the seed is 154.975 meV. Successive Newton steps have moduli $9.3\times10^{-4}$, $6.3\times10^{-6}$ and $2.9\times10^{-10}$ eV. The constant in (\ref{quad}) is $7.36\ \mathrm{eV^{-1}}$, and $7.36\,(6.3\times10^{-6})^2=2.9\times10^{-10}$, as observed. The levels are
\begin{center}
\begin{tabular}{ccccc}
level & $E_r$ (meV) & $\Gamma$ (meV) & FWHM (meV) & $\hbar/\Gamma$ (fs)\\
1 & 154.378 & 1.40826 & 1.40846 & 467\\
2 & 584.295 & 22.700 & 22.875 & 29.0
\end{tabular}
\end{center}
A finite-element calculation with $k$ as eigenvalue reproduces the level 1 pole to within $10^{-14}$ eV, the level of rounding error.

For level 1, $a=19.94\ \mathrm{eV^{-1}}$ and $b=185.0\ \mathrm{eV^{-2}}$. Then $b+a^2/4=284.4\ \mathrm{eV^{-2}}$ and $\Gamma^2/4=4.958\times10^{-7}\ \mathrm{eV^2}$, so the predicted excess is $1.410\times10^{-4}$ of $\Gamma$. The transmission curve gives the same four digits. Its peak lies $4.94\ \mu$eV above $E_r$, as $a\Gamma^2/8$ predicts. With all else fixed, barriers of 0.5 and 1.5 nm give $\Gamma=17.64$ and 0.1113 meV. The measured excesses are $1.560\times10^{-2}$ and $1.225\times10^{-6}$; the predictions are $1.516\times10^{-2}$ and $1.225\times10^{-6}$. The thin barrier shows the onset of higher orders. From 1.0 to 1.5 nm the excess falls by a factor of 115 while $\Gamma^2$ falls by 160, because $b+a^2/4$ rises from 284 to 395 $\mathrm{eV^{-2}}$. For level 2 the excess is 0.77\% of $\Gamma$.

A 0.15 V bias, spread linearly over the 4 nm stack and represented by 20 steps per layer, makes the escape unequal: $\Gamma_L=0.380$ and $\Gamma_R=1.118$ meV, with sum 1.498 meV. Going from 10 to 20 steps moves the pole by $3\ \mu$eV. The limit of a continuous slope moves it by about $1\ \mu$eV more and changes the last digit of the 20-step values quoted next: 0.7573, 0.7382 and 0.7376 become 0.7572, 0.7385 and 0.7378. The peak transmission is 0.7573, against $4\Gamma_L\Gamma_R/\Gamma^2=0.7577$. Reversing the left wavenumber gives $-2\,\mathrm{Im}\,E=0.7382$ meV, close to $\Gamma_R-\Gamma_L=0.7376$ meV; reversing both gives $-1.498$ meV.

Without bias, raise the right band edge to 0.40 eV. The decaying branch gives $E_r=154.557$ meV, where the phase derivative peaks, and $\Gamma=0.705$ meV. The principal root gives 152.906 meV, an error of 1.65 meV or 2.3 linewidths.

\section{Relation to a real SiC structure}

These numbers illustrate the method and do not predict a device. For level 1 without bias, changing one input at a time gives:
\begin{center}
\begin{tabular}{lcc}
change & shift of $E_r$ (meV) & $\Gamma$ ratio\\
polarization $1\ \mu\mathrm{C/cm^2}$ & $-1.9$ & 1.03\\
barrier 0.1 eV lower & $-5.5$ & 1.43\\
two-band decay, gap 3.2 eV & $+9.2$ & 1.79\\
in-plane energy $k_BT$, 300 K & $-0.3$ & 1.02\\
well 0.25 nm wider & $-24.2$ & 0.68
\end{tabular}
\end{center}
The polarization row assumes a step of this size between well and barriers, relative permittivity 9.7 and no net potential drop across the stack, which gives a field of 0.58 MV/cm in each layer. By symmetry the shift is second order in the step, whose value is uncertain: $2.2\ \mu\mathrm{C/cm^2}$ gives $-8.9$ meV, a ratio of 1.12 and a field of 1.3 MV/cm. The in-plane row lowers the barrier by $k_BT(1-0.25/0.31)$, because at fixed in-plane wavevector the in-plane energy is smaller in the barrier, where the in-plane mass is taken as 0.31 against 0.25 in the well. These values are for the lighter in-plane direction of a valley; along the heavier one the masses and the shift differ. The two-band estimate replaces $m_b$ by $m_b[1-(V-E_r)/E_g]$, with $E_r$ fixed at its original value; a mass that follows the complex energy $E_p$ gives $+9.0$ meV and a ratio of 1.76. The 3.2 eV gap of 4H-SiC is indirect and need not be the gap that governs decay below its conduction minimum, so this row indicates only a possible size. The lighter mass lowers $\kappa\propto\sqrt{m_b}$, so leakage grows, but raises $\kappa/m_b\propto1/\sqrt{m_b}$, which stiffens the wall and lifts the level. For a uniform well, coherence is the assumption estimated here that affects the linewidth most. Steps in well width across the area can matter more: regions differing by 0.25 nm have lines 24 meV apart. A rough mobility of $400\ \mathrm{cm^2/Vs}$ corresponds to $\hbar/\tau=9.1$ meV. If each scattering event acts as an independent loss, the rates add to 10.5 meV, about 7.5 times $\Gamma$. The thermal energy at 300 K, 25.9 meV, spreads the incident electrons further. Under the bias above and at 300 K, with the left Fermi level at its band edge and the right lead empty, the well holds about $1.4\times10^{11}\ \mathrm{cm^{-2}}$. If the leads screen perfectly, its charge, spread as $|\psi|^2$, shifts the level by about 1.8 meV; the simpler estimate with a charged sheet at mid-well gives 2.6 meV. With linear screening over about 1.2 nm in each lead, the length for a Fermi level at the band edge, these values become about 3.4 and 4.2 meV, and only about 60\% of a small bias would drop across the stack. The bias field is 0.375 MV/cm, but the energy available from it, 0.15 eV, is 6\% of the rough 3C gap of 2.4 eV, too little for a carrier starting at the band edge to create a pair. The validity of an envelope function in barriers four bilayers thick is not assessed here.

\section{Stability and failure modes}

\textbf{Very narrow levels.} Let the wave grow to amplitude $A$ in the well and decay by $e^{-\kappa d}$ in the right barrier. Rounding error $\varepsilon A$ excites the growing solution there, so $\delta F\sim\varepsilon Ae^{\kappa d}$ up to dimensional factors. By (\ref{dF}), $F'$ scales as $A^2/(Ae^{-\kappa d})=Ae^{\kappa d}$ too. The energy error thus stays near $\varepsilon$ times an electronic energy, but the relative error of $\Gamma$ is of order $\varepsilon E_r/\Gamma$.

\textbf{Overflow.} Multiplying the vector and its derivative by the same constant leaves $F/F'$ unchanged, so both can be rescaled between layers.

\textbf{Zero wavenumber.} At $s=0$ use the limits $S=d$ and $dS/ds=-d^3/6$. The second also serves for $|s|d^2$ below about $10^{-8}$, where $d\,c-S$ loses digits by cancellation.

\textbf{Band edges.} Below the real axis, a step that carries $\mathrm{Re}\,E$ across a lead edge changes the function being solved. Near an edge, hold the branch fixed during the iteration and check afterwards that it suits the root.

\textbf{Close or missed levels.} For two neighbouring zeros, $F\propto(E-p_1)(E-p_2)$ and the constant in (\ref{quad}) is $1/(p_1-p_2)$ at $p_1$, so quadratic convergence sets in only when the error is well below their separation. For exactly this quadratic, one step gives $(E_{\rm new}-p_1)/(E_{\rm new}-p_2)=[(E-p_1)/(E-p_2)]^2$, so the iteration goes to the zero nearer the seed. The full $F$ need not follow this rule: in the unbiased example, real seeds at 0.30 and 0.35 eV are nearer level 1 but lead to level 2, and one at 0.75 eV leads to a resonance above the barrier. Seeds close to the wanted level are therefore needed. The phase winding of $F$ around a rectangle free of cuts counts the zeros inside. For $0.02<\mathrm{Re}\,E<0.85$ eV and $-0.05<\mathrm{Im}\,E<0.02$ eV it gives two, the number found by Newton iteration.

\textbf{No half maximum.} If a neighbouring line or the background keeps $T$ above half the peak, the FWHM is undefined, while $\Gamma$ remains the escape width. The numerical output follows.

\section*{Computed values}
\begin{verbatim}
3C growth mass 0.3168, 4H growth mass 0.33 m_e
valley masses: ml 0.68, mt 0.25 m_e
well 2.0 nm, barriers 1.0 nm, height 0.90 eV
C = hbar^2/(2 m_e) = 0.038100 eV nm^2
Newton, level 1, seed 0.15497482 eV:
 1: Re E 0.1543811280, -2 Im E 0.0014187217, step 9.3e-04 eV
 2: Re E 0.1543776235, -2 Im E 0.0014082572, step 6.3e-06 eV
 3: Re E 0.1543776235, -2 Im E 0.0014082578, step 2.9e-10 eV
 4: Re E 0.1543776235, -2 Im E 0.0014082578, step 3.6e-17 eV
Newton error constant: measured 7.370, F''/2F' 7.364 1/eV
element pole shift, degree 8 to 14: 1.0e-14 eV
element minus Newton pole: 9.1e-16 eV
contour count: outgoing 2, physical lower sheet 0
level 1: E_r 0.15437762 eV, lifetime 467.39 fs
 Gamma 1.4082578, FWHM 1.4084564 meV, T peak 1.000000
 a 19.937 1/eV, b 185.01 1/eV^2
 peak-E_r 4.9424, predicted 4.9424 ueV
level 2: E_r 0.58429513 eV, lifetime 29.00 fs
 Gamma 22.7002829, FWHM 22.8753854 meV, T peak 1.000000
level 1: barrier nm, Gamma meV, FWHM/Gamma-1, prediction
 0.5  17.636550  1.5603e-02  1.5163e-02
 1.0  1.408258  1.4102e-04  1.4099e-04
 1.5  0.111334  1.2248e-06  1.2249e-06
bias 0.15 V: E_r 0.078480 eV, Gamma 1.49844 meV
 staircase shift, 10 to 20 slices: 3.0e-06 eV
 left 0.38044, right 1.11800, FWHM 1.49871 meV
 T peak 0.75732, from partial widths 0.75772
 -2 Im E, left reversed 0.73821 meV
 -2 Im E, both reversed -1.49844 meV
closed lead edge 0.40 eV: phase peak 0.1545569 eV
 decaying root 0.1545569, principal root 0.1529059 eV
 Gamma 0.70537 meV, peak height*Gamma/4 1.00053
omitted effect: shift of E_r in meV, Gamma ratio
 polarization 1.0 uC/cm2: -1.86, 1.027
 barrier 0.1 eV lower: -5.51, 1.431
 two-band barrier, gap 3.2 eV: 9.16, 1.793
 in-plane energy kT: -0.26, 1.018
 well +0.25 nm: -24.18, 0.681
hbar/tau at 400 cm2/Vs: 9.14 meV
kT at 300 K: 25.85 meV
biased well: 1.41e+11 cm^-2, charging 2.64 meV
bias field 0.375 MV/cm, bias energy/3C gap 0.062
\end{verbatim}
